Potential Lineup at Isovalent Cubic Heterojunctions from Linear Response

**1. A number that does not depend on direction**

In a model zincblende crystal every cation on one side of a junction is replaced by another of the same valence. The electrostatic potential energy of an electron then changes across the junction by −0.4220 eV for a [001], a [110] and a [111] interface alike; the three values, taken from the long-wavelength response on one wavevector mesh, agree to about 10⁻⁵ eV, while the explicitly built interfaces of section 7 differ among themselves by about 0.5 meV. If the replaced site instead carries a perturbation of quadrupolar shape, the same crystal gives −0.0712 eV, +0.0356 eV and zero. Atomic planes, their spacings and the bonds they cut differ in the same way in both cases, so the direction independence must come from the charge that one substitution induces.

The result to be derived is

V(B) − V(A) = −(2πe²/3Ω) Σ_s ∫ r² δn_s(r) d³r.   (1)

Here Ω is the volume of the primitive cell, s labels the sublattices, and δn_s(r) is the electron number density induced to first order when one ion of A on sublattice s is replaced by the corresponding ion of B, with r measured from that site.

The assumptions are these. A and B are lattice matched, and both differ little from a common periodic reference crystal, which is insulating, cubic and has tetrahedral symmetry T_d at every substituted site. The ions are clamped and the temperature is zero. Isovalent means that the Coulomb tails of the two ions cancel, so their difference w_s(r) is a short-range potential energy.

Gaussian units are used. V is the potential energy of an electron in the field of the induced electrons,

∇²V = −4πe² δn,   (2)

so extra electrons (δn > 0) raise V. The short-range potential w_s is not part of V; its cell average is a bulk property, entered with the bulk bands. If the difference between the ions is represented by a neutral charge instead, that charge joins δn in (1). Equation (1) therefore gives the electrostatic lineup. A band offset needs in addition the band energies of each bulk crystal relative to its own average V.

**2. Response at finite wavevector**

The reference electrons obey H = −ħ²∇²/2m + U_ref(r), with occupied Bloch states |vk⟩ and empty states |ck⟩. Let a weak effective potential have the part Σ_G U_G exp[i(q+G)·r] plus its complex conjugate. The first part changes an occupied state by

|δvk⟩ = Σ_cG' |c,k+q⟩ ⟨c,k+q| exp[i(q+G')·r] |vk⟩ U_G' / (E_vk − E_c,k+q).   (3)

Admixtures of other occupied states are omitted, because they cancel in pairs in the total density: exchanging the two states reverses the denominator. Define

M_G = ⟨vk| exp[−i(q+G)·r] |c,k+q⟩.   (4)

The matrix element in (3) is then M_G'*. The density 2Σ(ψ*δψ + c.c.), with the 2 for spin, has a component at q+G from ψ*δψ and another from the conjugate term. Time reversal makes the two equal after the sum over k, so

δn_G = Σ_G' χ⁰_GG' U_G',  χ⁰_GG'(q) = (4/N_kΩ) Σ_kvc M_G M_G'* / (E_vk − E_c,k+q),   (5)

where N_k is the number of wavevectors. The effective potential contains the response itself:

δn = χ⁰(w + Kδn),  K_GG' = v(q+G) δ_GG' + f_G−G',  v(q) = 4πe²/q².   (6)

The term f is a local exchange-correlation kernel; f = 0 gives the Hartree response. For a single substituted site, w and δn are read as the transforms ∫ exp(−iQ·r)(…)d³r at Q = q+G, which obey the same linear equations.

Two properties of (6) carry the argument. It is linear, and the reference is periodic, so a substitution moved by a lattice vector induces the same density moved by that vector. To first order, the density of any arrangement of substituted sites is thus a sum of shifted copies of δn_s.

**3. Why the induced charge is neutral and its moment isotropic**

The Coulomb term v(q) diverges at small q, so it is separated. Let K̄ be K without the element v(q) at G = 0, and define P by

P = χ⁰ + χ⁰K̄P = χ⁰ + PK̄χ⁰.   (7)

With a gap, and with the reference stable so that (7) can be solved, P is analytic near q = 0. In terms of P, (6) reads δn = P(w + e₀ v δn₀), with e₀ the unit vector for G = 0. Its first row is δn₀ = Σ_G P_0G w_G + P_00 v δn₀, or

δn₀(q) = A(q) / [1 − v(q)P_00(q)],  A(q) = Σ_G P_0G(q) w(q+G).   (8)

For G = 0, (4) is the overlap of the periodic parts of an occupied state at k and an empty state at k+q. It vanishes at q = 0 by orthogonality and is of order q. Hence χ⁰_00 is of order q² and χ⁰_0G of order q. Inserting one form of (7) in the other,

P_00 = χ⁰_00 + (χ⁰K̄χ⁰)_00 + (χ⁰K̄PK̄χ⁰)_00,   (9)

shows a factor of order q at each end of every term, so P_00 is of order q². A quadratic form that is invariant in a cubic crystal is a multiple of q²:

P_00 = −αq² + O(q⁴),  1 − vP_00 → 1 + 4πe²α = ε.   (10)

There is no cubic term because time reversal makes P_00 even in q. The constant ε is the electronic dielectric constant.

Now take w finite at q = 0 and spherical, or at least invariant under T_d, and put the origin on the substituted site. Each P_0G is at least of order q, so A(0) = 0. The linear term of A would be b·q with a vector b invariant under T_d, and no such vector exists. The quadratic term is an invariant symmetric tensor, hence isotropic. Therefore

A(q) = a q² + O(q³),  δn₀(q) = (a/ε) q² + O(q³).   (11)

The definition of the transform gives, on the other hand,

δn₀(q) = ∫δn d³r − iq·∫r δn d³r − ½ Σ_ij q_i q_j ∫ r_i r_j δn d³r + …   (12)

Comparison of (11) and (12) order by order yields

∫δn d³r = 0,  ∫r δn d³r = 0,  ∫ r_i r_j δn d³r = (M/3) δ_ij,  M = ∫r²δn d³r = −6a/ε.   (13)

The induced charge is neutral, has no dipole, and its second moment is the same along every axis.

The moment has to converge for this to make sense. Expanding (8) further, the corrections to the denominator are quartic forms divided by q². Multiplied by aq² they are still polynomials; the first direction-dependent, non-analytic term is of order q⁵, which corresponds to a smooth tail falling as r⁻⁸. Within each cell there are also ripples proportional to the local field, which for an octupole falls as r⁻⁵. The moment is therefore understood for the density averaged over a primitive cell. That average has a zero at every G ≠ 0, which weakens the ripples by one more power of r and makes the integral converge. It does not change M: a normalized even smoothing function has the transform 1 + O(q²), and the product with (11) has the same q² term.

The numbers show the onset. At q = 0.005 (in units of 2π/a₀, with a₀ the lattice constant) the magnitude of δn₀ is 3.251·10⁻⁶ electrons, and at four times this q it is 15.99 times larger, close to the factor 16 of a q² law.

**The heterovalent case.** If the new ion has Z more valence charges, w contains −4πe²Z/q². The G = 0 term of (8) then survives at q → 0:

δn₀ → (−αq²)(−4πe²Z/q²)/ε = Z(ε − 1)/ε = Z(1 − 1/ε).   (14)

The terms with G ≠ 0 vanish there as before. On the wavevector mesh of the example ε = 9.632 (it falls to 9.41 on a mesh of 4000 points), so (14) gives 0.896 for Z = 1; the full response to a smeared unit charge gives 0.8962 electrons. Each site keeps a net charge Z/ε, a half space of such sites has no flat potential, and the lineup depends on how the composition near the interface compensates the charge. Equation (1) does not apply.

**4. From one site to an interface**

Let the interface normal be n and z = n·r. Consider one plane of substituted sites with N_s sites per area. Averaged over the plane, its density is N_s λ(z), where λ(z) is δn integrated over x and y. By (13), λ has no charge and no dipole. Its potential energy f(z) satisfies

f''(z) = −4πe² N_s λ(z),  f(z) = −2πe² N_s ∫|z − z'| λ(z') dz'.   (15)

Far to the right |z − z'| = z − z', and the integral is z times the charge minus the dipole, which is zero; far to the left the same holds with opposite sign. So f is localized. Along a fixed direction q = qn the ratio vP_00 is an ordinary power series in q, so there is no power-law tail. Two integrations by parts, with vanishing boundary terms, give ∫z²f'' dz = 2∫f dz, and hence

∫f dz = ½∫z²f'' dz = −2πe² N_s ∫z²λ dz = −2πe² N_s ∫(n·r)² δn d³r.   (16)

Now fill a half space with such planes at spacing d. Deep inside, the average of V over one period is

(1/d) ∫_0^d Σ_l f(z − ld) dz = (1/d) ∫_−∞^∞ f dz,   (17)

because the shifted intervals join to cover the whole axis. Deep on the other side the average is zero. The volume per site is d/N_s = Ω for every orientation, so

ΔV = −(2πe²/Ω) ∫(n·r)² δn d³r.   (18)

By (13) the integral is M/3 for any n. Summing over the sublattices gives (1).

The same steps show what else drops out. Each sublattice is summed separately, so it does not matter whether a cation or an anion plane comes last. If the planes near the interface are only partly substituted, each f is multiplied by an occupation that reaches 1 deep inside B and 0 deep inside A. Since f is localized, the far values are unchanged. A mixed interface changes the profile of V near the junction but not the step.

**When the site symmetry is lost.** Equation (18) needs neutrality and a vanishing dipole, but not isotropy. Take a perturbation that transforms like 2z² − x² − y² about the site. It induces no dipole, and its second-moment tensor is diagonal with elements (−D/2, −D/2, D). The moment along n is D for [001], (−D/2 − D/2)/2 = −D/2 for [110], and (−D/2 − D/2 + D)/3 = 0 for [111]. The steps −0.07118, +0.03559 and 0.00000 eV quoted at the start stand in this ratio, 1 : −0.500 : 0. The perturbation singles out z, so [101] is no longer equivalent to [110]; its moment is (−D/2 + D)/2 = D/4. In a crystal that is not cubic, ε also depends on direction, which is a second source of orientation dependence.

**5. Transitivity and its limits**

Write the right side of (1) as L[w], a linear functional of the ionic differences at a fixed reference crystal. If A and B deviate from the reference by w_A and w_B, then V(B) − V(A) = L[w_B] − L[w_A] = L[w_B − w_A], and for three materials

L[w_B − w_A] + L[w_C − w_B] + L[w_A − w_C] = L[0] = 0.   (19)

The common reference matters. If each pair is linearized about its own average crystal, L differs from pair to pair by an amount of first order in the differences, and the sum can fail to vanish at second order. The same holds for the full, non-linear response. Equation (19) is a first-order statement, and how well a given set of materials obeys it has to be computed.

**6. What fixes the size of the step**

From (2), V = v(q)δn₀/Ω as q → 0, so ΔV = 4πe²a/(εΩ) per sublattice. Split a into the part from the average of w, which by (10) is −αw(0), and the part a_loc from the components with G ≠ 0. With 4πe²α = ε − 1,

ΔV = −(1 − 1/ε) w(0)/Ω + 4πe² a_loc/(εΩ).   (20)

The first term is plain dielectric screening of the averaged ionic potential. It vanishes for ε → 1, and for large ε it cancels the ionic average w(0)/Ω. The second term is a local-field contribution that depends on the shape of w and on the site.

Equation (20) also warns against reading ΔV as a band offset. The ionic average w(0)/Ω has the opposite sign to the screening term and enters the bulk part of the offset, so for large ε two large terms nearly cancel. How they are divided is a convention; their sum, together with the other bulk terms, is physical.

**7. Worked example**

The reference is a zincblende crystal with lattice constant a₀ = 0.565 nm and Ω = 0.04509 nm³. With τ = a₀(1,1,1)/8, the cation at −τ and the anion at +τ, its potential is U_G = V^S cos(G·τ) + iV^A sin(G·τ). For G² = 3, 8, 11 in units of (2π/a₀)², V^S = −3.1, 0.15, 0.8 eV; for G² = 3, 4, 11, V^A = 0.95, 0.70, 0.15 eV. Plane waves up to 66.0 eV give a direct gap of 1.386 eV at the zone centre (1.391 eV at a converged cutoff). The response is of Hartree type, summed over 500 wavevectors. Replacing cation A by B adds

w(q) = W exp(−q²s²/2),  W = 0.020 eV nm³,  s = 0.10 nm,   (21)

a repulsive potential with cell average W/Ω = 0.4436 eV. The quadrupolar perturbation of section 1 is w(q)s²[q_z² − (q_x² + q_y²)/2] on the cation site.

The small-q response gives M = 0.006309 nm². The moment is positive because electrons are pushed away from the site. With e² = 1.440 eV nm, (1) becomes

ΔV = −(2π × 1.440 / (3 × 0.04509)) × 0.006309 eV = −66.9 × 0.006309 eV = −0.422 eV,   (22)

or −6.76·10⁻²⁰ J. The first term of (20) is −0.8962 × 0.4436 = −0.398 eV, so local fields supply the remaining −0.024 eV, about 6 % of the step. The same w on the anion site gives −0.421 eV, again for all three directions.

An interface can also be built explicitly. Superlattices with periods of 4.5 to 5.2 nm were assembled from finite-q responses, and V was averaged over one layer spacing at the slab centres. The steps are −0.4200 eV for [001], −0.4196 eV for [110] and −0.4195 eV for [111], within 0.6 % of (22). When the two outermost cation layers of each slab are mixed, with 70 % of the slab's own cation, they become −0.4198, −0.4201 and −0.4195 eV.

The second moment can be taken in real space from the density of a single sheet. After layer averaging and smoothing with a Gaussian of width 0.22 nm, (18) gives −0.413, −0.413 and −0.417 eV, within about 2 % of the small-q value. Without the Gaussian, the [110] result is −0.476 eV, 13 % off. The factor z² magnifies short-wavelength ripples far from the sheet. One possible source is numerical: the plane-wave set used leaves a jump of 0.005 electrons in a density component of 0.038 electrons at the zone boundary. Whether this jump accounts for the ripples was not tested.

**Beyond first order.** A third cation C has W = −0.010 eV nm³ and s = 0.12 nm relative to A. Superlattices of three plus three cation layers along [001] were solved self-consistently by direct diagonalization, on a set of wavevectors equivalent to 108 in the zone of the primitive crystal:

V(B) − V(A) = −0.4136 eV,  V(C) − V(B) = +0.6124 eV,  V(A) − V(C) = −0.1988 eV.   (23)

They sum to zero within the printed 10⁻⁵ eV. This is a mild test of transitivity. Exchanging the two species in such a superlattice only shifts it, so the step changes sign. If all differences were multiples λ of one shape, the second-order part would therefore be c(λ_B² − λ_A²) and would cancel around the cycle. The shapes here, with s = 0.10 and 0.12 nm, are close to that case; for dissimilar shapes the cycle sum can be as large as the non-linearity itself. First-order theory for the same superlattices and a common mean reference gives −0.4137, 0.6125 and −0.1988 eV, so non-linearity is about 0.1 meV. The bare cell average of 0.44 eV would suggest more, but the electrons respond to the screened perturbation. For A and B its cell average is only 0.4436 − 0.4220 = 0.022 eV, and at the shortest reciprocal lattice vectors even the bare components from (21) are only 0.07 eV, small against the gap of 1.386 eV. A weak non-linearity is therefore plausible here, but its size is not derived and should not be assumed for other materials or orientations. The A/B step is about 2 % smaller in magnitude than (22), but (22) was obtained with 500 wavevectors. With 108 wavevectors the small-q value is −0.432 eV, and the step of these slabs, which are less than 1 nm thick, is about 4 % smaller in magnitude than that. The matrix χ⁰ was compared separately with diagonalization: with the A/B superlattice potential scaled by ±0.05, the norm of the difference between the two induced densities is 1·10⁻⁷ of the norm of the induced density.

**8. The model beside GaAs/AlAs**

The lattice constant, the gap and ε lie in the rough range of GaAs, and AlAs is matched to it to roughly 0.1 %. The strength W was chosen, not derived from Ga and Al ions, so −0.42 eV is not a prediction for that junction. The model can say how far its own number moves when an assumption is relaxed. Local exchange in the response changes it by −2.2 meV. A lattice constant larger by 0.1 % throughout, with form factors and W held fixed, changes it by +1.3 meV, almost all of it through the factor 1/Ω. This is not the effect of a mismatch between A and B, which strains a layer and displaces ions and is not sized here. Using 108 wavevectors instead of 500 changes it by −9.5 meV, the largest of these shifts. Going from 500 to 4000 wavevectors moves the step by a further +1.1 meV, to −0.421 eV, and raising the cutoff to 160 eV moves it by about 0.2 meV, so two digits are meaningful. The same finer mesh lowers ε from 9.63 to 9.41 and moves the quadrupolar [001] step from −0.0712 to −0.0737 eV. The further digits printed above serve only to compare directions and methods. Real junctions are also doped and warm. At 10¹⁷ cm⁻³ and 300 K the Debye length, with the electronic ε of the model, is 11.7 nm, much longer than a few layers. Dopant fields are in fact screened by the static constant, about 12.9 in GaAs, which gives 13.6 nm and lowers the curvature below to 0.07 meV. The dopant charge in a fully depleted layer 1 nm thick curves the bands by only about 0.09 meV across that layer. The field of the whole depletion region adds a linear slope, which can be much larger; the step is then read by extrapolating the averaged potential from both sides to the interface. Correlation in the response, spin-orbit coupling and the relaxation of ions are left out and not sized. A strongly strained layer breaks the cubic symmetry used in (13); its step must then be computed for each orientation. The computed values are collected in the numerical output below.

Computed values

```
lattice constant 0.565 nm, cell volume 0.04509 nm^3
symmetric form factors (G^2: eV) {3: -3.1, 8: 0.15, 11: 0.8}
antisymmetric form factors (G^2: eV) {3: 0.95, 4: 0.7, 11: 0.15}
plane-wave cutoff 66.0 eV, k points 500
direct gap at zone centre 1.386 eV
cation B-A: W = 0.020 eV nm^3, width 0.10 nm
cation C-A: W = -0.010 eV nm^3, width 0.12 nm
cell average of bare B-A potential 0.4436 eV
q->0 step [001]: cation -0.42197, anion -0.42080, quadrupolar -0.071183 eV
q->0 step [110]: cation -0.42197, anion -0.42079, quadrupolar 0.035586 eV
q->0 step [111]: cation -0.42197, anion -0.42079, quadrupolar 0.000000 eV
second moment of induced density (q->0) 0.006309 nm^2
induced charge at q=0.005: 3.251e-06 electrons; ratio at 4q 15.990
dielectric constant 9.632; heterovalent (Z=1) induced charge 0.8962 electrons
[110] zone-boundary density 0.03798 electrons, jump 0.00518
Gaussian smoothing width for real-space moments 0.22 nm
[001] period 4.520 nm: real-space moment -0.4127, abrupt -0.4200, mixed -0.4198 eV
   moment with layer averaging alone -0.4157 eV
[110] period 4.794 nm: real-space moment -0.4132, abrupt -0.4196, mixed -0.4201 eV
   moment with layer averaging alone -0.4756 eV
[111] period 5.219 nm: real-space moment -0.4169, abrupt -0.4195, mixed -0.4195 eV
   moment with layer averaging alone -0.4175 eV
chi0 against direct diagonalization: relative difference 1.15e-07
3+3 superlattice V(B)-V(A): linear -0.4137, self-consistent -0.4136, last change 2.7e-06 eV
3+3 superlattice V(C)-V(B): linear 0.6125, self-consistent 0.6124, last change 6.1e-06 eV
3+3 superlattice V(A)-V(C): linear -0.1988, self-consistent -0.1988, last change 6.2e-07 eV
sum around cycle: linear 1.1e-16, self-consistent 0.00000 eV (0.00 % of largest)
main result: step -0.4220 eV = -6.761e-20 J
nonlinearity (3+3): 0.12 meV
local exchange in response: -2.22 meV
lattice constant +0.1 %: 1.34 meV
k mesh 108 instead of 500 points: -9.54 meV
300 K, doping 1e17 cm^-3: kT 25.85 meV, Debye length 11.73 nm
depletion band bending within 1 nm: 0.094 meV
```
